# Radial density of hydrogen n = 20, l = 10 and Kepler residence time: test program

```python
"""
Result under test (hydrogen, fixed nucleus, no relativity, atomic units):
away from the turning points, the exact radial density u(r)^2 is close to
P_cl(r) * (1 + sin 2S(r)), where
P_cl = 2/(T p) is the classical residence density of a Kepler orbit.
Averaged over one oscillation, u^2 agrees with P_cl.
  n, l : quantum numbers        L = l + 1/2 : Langer angular momentum
  e    : orbit eccentricity     T = 2 pi n^3 : Kepler period
  p    : radial momentum        S : radial action from inner turning point
  xi   : eccentric anomaly, r = n^2 (1 - e cos xi)
  C    : fraction of time spent inside radius r
A lobe is the interval between neighbouring nodes of u.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import (ai_zeros, eval_genlaguerre, gammaln,
                           roots_genlaguerre)

GL_X, GL_W = np.polynomial.legendre.leggauss(200)


class State:
    """Exact radial state together with its classical Kepler orbit."""

    def __init__(self, n, l):
        self.n, self.l, self.L = n, l, l + 0.5
        self.e = np.sqrt(1 - (self.L / n) ** 2)
        self.r_in = n**2 * (1 - self.e)
        self.r_out = n**2 * (1 + self.e)
        self.T = 2 * np.pi * n**3
        self.far = 2.5 * self.r_out
        x_nodes = roots_genlaguerre(n - l - 1, 2 * l + 1)[0]
        self.nodes = np.sort(x_nodes) * n / 2

    def u(self, r):
        n, l = self.n, self.l
        x = 2 * r / n
        log_front = (0.5 * (gammaln(n - l) - gammaln(n + l + 1))
                     - np.log(n) + (l + 1) * np.log(x) - x / 2)
        return np.exp(log_front) * eval_genlaguerre(n - l - 1, 2 * l + 1, x)

    def quantum_integral(self, a, b, weight=lambda r: 1.0):
        r = 0.5 * (b - a) * GL_X + 0.5 * (a + b)
        return 0.5 * (b - a) * np.sum(GL_W * self.u(r) ** 2 * weight(r))

    def p(self, r):
        return np.sqrt(np.maximum(
            -1 / self.n**2 + 2 / r - self.L**2 / r**2, 0.0))

    def wkb_parameter(self, r):
        return (-1 / r**2 + self.L**2 / r**3) / self.p(r) ** 3

    def xi(self, r):
        return np.arccos(np.clip((1 - r / self.n**2) / self.e, -1, 1))

    def radius(self, xi):
        return self.n**2 * (1 - self.e * np.cos(xi))

    def C(self, r):
        xi = self.xi(r)
        return (xi - self.e * np.sin(xi)) / np.pi

    def action_xi(self, xi):
        theta = 2 * np.arctan2(np.sqrt(1 + self.e) * np.sin(xi / 2),
                               np.sqrt(1 - self.e) * np.cos(xi / 2))
        return self.n * (xi + self.e * np.sin(xi)) - self.L * theta

    def radius_at_action(self, S):
        return self.radius(brentq(lambda q: self.action_xi(q) - S, 0, np.pi))

    def lobes(self):
        edges = np.concatenate(([0.0], self.nodes, [self.far]))
        quantum = np.array([self.quantum_integral(a, b)
                            for a, b in zip(edges[:-1], edges[1:])])
        return edges, quantum, np.diff(self.C(edges))

    def outside(self):
        return (self.quantum_integral(1e-9, self.r_in),
                self.quantum_integral(self.r_out, self.far))

    def raw_distance(self):
        count = 100000
        xi = (np.arange(count) + 0.5) * np.pi / count
        jacobian = self.n**2 * self.e * np.sin(xi)
        classical = (1 - self.e * np.cos(xi)) / np.pi
        gap = np.abs(self.u(self.radius(xi)) ** 2 * jacobian - classical)
        return gap.mean() * np.pi + sum(self.outside())

    def window_ratio(self, S0):
        a = self.radius_at_action(S0 - np.pi / 2)
        b = self.radius_at_action(S0 + np.pi / 2)
        return self.quantum_integral(a, b) / (self.C(b) - self.C(a))


s = State(20, 10)
pi = np.pi

# Exact radial function against diagonalization of the radial Hamiltonian.
h = 0.1
grid = h * np.arange(1, 14001)
diagonal = 1 / h**2 + s.l * (s.l + 1) / (2 * grid**2) - 1 / grid
off_diagonal = np.full(grid.size - 1, -0.5 / h**2)
energy, vector = eigh_tridiagonal(diagonal, off_diagonal, select='i',
                                  select_range=(9, 9))
u_grid = vector[:, 0] / np.sqrt(h)
density = s.u(grid) ** 2
assert abs(energy[0] * 2 * s.n**2 + 1) < 1e-3
assert np.max(np.abs(u_grid**2 - density)) < 1e-3 * density.max()
allowed = (grid > s.r_in) & (grid < s.r_out)
r_allowed, u_allowed = grid[allowed], u_grid[allowed]
crossings = r_allowed[:-1][u_allowed[:-1] * u_allowed[1:] < 0]
assert len(crossings) == len(s.nodes) == 9
assert np.max(np.abs(crossings - s.nodes)) < 0.3


# Period and residence fractions from Newton's equation in the plane.
def newton(t, y):
    distance = np.hypot(y[0], y[1])
    return [y[2], y[3], -y[0] / distance**3, -y[1] / distance**3]


def aphelion(t, y):
    return y[0] * y[2] + y[1] * y[3]


aphelion.direction = -1
path = solve_ivp(newton, (0, 0.7 * s.T), [s.r_in, 0, 0, s.L / s.r_in],
                 method='DOP853', rtol=1e-11, atol=1e-11,
                 events=aphelion, dense_output=True)
half_period = [t for t in path.t_events[0] if t > 0.1 * s.T][0]
assert abs(2 * half_period / s.T - 1) < 1e-6
fractions = np.linspace(0.05, 0.95, 19)
positions = path.sol(fractions * half_period)
assert np.max(np.abs(s.C(np.hypot(positions[0], positions[1]))
                     - fractions)) < 1e-6

# Closed action against quadrature of the radial momentum.
for xi_end in (0.8, 1.7, 2.6, pi):
    numeric = quad(lambda q: s.p(s.radius(q)) * s.n**2 * s.e * np.sin(q),
                   0, xi_end)[0]
    assert abs(numeric - s.action_xi(xi_end)) < 1e-6
total_action = s.action_xi(pi)
assert abs(numeric / pi - (s.n - s.l - 1 + 0.5)) < 1e-6

# WKB density and node phases against the exact state.
A2 = 4 / s.T
S_points = np.linspace(2 * pi, 7.5 * pi, 200)
r_points = np.array([s.radius_at_action(S) for S in S_points])
P_cl = 2 / (s.T * s.p(r_points))
wkb_error = np.max(np.abs(s.u(r_points) ** 2 / P_cl
                          - 1 - np.sin(2 * S_points)))
assert wkb_error < 0.05
node_phase = s.action_xi(s.xi(s.nodes))
node_error = np.max(np.abs(node_phase - (np.arange(9) + 0.75) * pi))
assert node_error < 0.06
r_crest = s.radius_at_action(4.25 * pi)
A2_exact = s.u(r_crest) ** 2 * s.p(r_crest)
assert abs(A2_exact / A2 - 1) < 0.02

# Lobe probabilities, mean radii and global distances.
edges, Q, K = s.lobes()
assert abs(Q.sum() - 1) < 1e-9
assert np.max(np.abs(Q / K - 1)) < 0.04
mean_quantum = s.quantum_integral(1e-9, s.far, lambda r: r)
mean_classical = quad(lambda q: s.radius(q) * (1 - s.e * np.cos(q)) / pi,
                      0, pi)[0]
assert abs(mean_quantum - (3 * s.n**2 - s.l * (s.l + 1)) / 2) < 1e-5
assert abs(mean_classical - (3 * s.n**2 - s.L**2) / 2) < 1e-6

# Sliding windows one oscillation wide: measured and predicted residues.
centres = np.arange(8, 13) * pi / 2
window_rows = []
for S0 in centres:
    r0 = s.radius_at_action(S0)
    measured = s.window_ratio(S0) - 1
    predicted = -s.wkb_parameter(r0) * np.cos(2 * S0)
    assert abs(measured - predicted) < 0.006
    window_rows.append((S0 / pi, r0, measured, predicted))
scan = np.linspace(1.5 * pi, 8 * pi, 131)
window_worst = max(abs(s.window_ratio(S0) - 1) for S0 in scan)
assert window_worst < 0.15

# Same orbit shape at larger n: the interior improves, but the end lobe keeps
# a fixed relative error, and the lobe next to it keeps a larger one.
zero, _, _, slope = ai_zeros(1)
airy_ratio = pi * slope[0] ** 2 / np.sqrt(abs(zero[0]))
size_rows = []
for n, l in ((20, 10), (60, 31), (100, 52)):
    t = State(n, l)
    assert abs(t.L / t.n - s.L / s.n) < 1e-12
    t_edges, t_Q, t_K = t.lobes()
    assert abs(t_Q.sum() - 1) < 1e-8
    inside = (t_edges[:-1] > 0.5 * n**2) & (t_edges[1:] < 1.25 * n**2)
    interior = np.max(np.abs(t_Q / t_K - 1)[inside])
    raw = t.raw_distance()
    averaged = np.sum(np.abs(t_Q - t_K))
    assert abs(raw - 2 / pi) < 0.08 and averaged < 0.025
    size_rows.append((n, l, raw, averaged, interior, t_Q[-1] / t_K[-1]))
assert size_rows[2][4] < size_rows[0][4] / 5
assert abs(size_rows[2][5] - airy_ratio) < 0.003

time_unit = constants.physical_constants['atomic unit of time'][0]
bohr = constants.physical_constants['Bohr radius'][0]
below, above = s.outside()
print(f"n = {s.n}, l = {s.l}, L = {s.L} (atomic units)")
print(f"eccentricity e = {s.e:.5f}")
print(f"inner turning radius = {s.r_in:.2f} bohr")
print(f"outer turning radius = {s.r_out:.2f} bohr"
      f" = {s.r_out * bohr * 1e9:.2f} nm")
print(f"Kepler period T = {s.T:.1f} a.u. of time"
      f" = {s.T * time_unit * 1e12:.4f} ps")
print(f"total radial action / pi = {total_action / pi:.6f}")
print(f"WKB amplitude squared 4/T = {A2:.5e} a.u.")
print(f"exact u^2 p at S = 4.25 pi: {A2_exact:.5e} a.u."
      f" (r = {r_crest:.2f} bohr)")
print(f"largest |u^2/P_cl - 1 - sin 2S|, S = 2 pi to 7.5 pi:"
      f" {wkb_error:.4f}")
print(f"largest node phase error = {node_error:.4f} rad")
print(f"mean radius: quantum {mean_quantum:.3f},"
      f" classical {mean_classical:.3f} bohr")
print(f"probability inside inner turning radius = {below:.5f}")
print(f"probability beyond outer turning radius = {above:.5f}")
print("lobe: from, to (bohr), quantum prob., time fraction, ratio")
for k in range(len(Q)):
    end = f"{edges[k + 1]:8.2f}" if k < len(Q) - 1 else "infinity"
    print(f"{k + 1:2d} {edges[k]:8.2f} {end} {Q[k]:.5f} {K[k]:.5f}"
          f" {Q[k] / K[k]:.4f}")
print(f"largest lobe deviation |ratio - 1| = {np.max(np.abs(Q / K - 1)):.4f}")
print("sliding window: S0/pi, r0 (bohr), measured, predicted ratio - 1")
for row in window_rows:
    print(f"{row[0]:.1f} {row[1]:8.2f} {row[2]:+.4f} {row[3]:+.4f}")
print(f"largest sampled window deviation, S0 = 1.5 pi to 8 pi: {window_worst:.4f}")
print(f"2/pi = {2 / pi:.4f}")
print("n, l, raw distance, lobe distance, interior error, outer lobe ratio")
for row in size_rows:
    print(f"{row[0]:3d} {row[1]:2d} {row[2]:.4f} {row[3]:.5f}"
          f" {row[4]:.6f} {row[5]:.5f}")
print("interior error: largest |ratio - 1|, lobes within 0.5-1.25 n^2")
print(f"Airy limit of outer lobe ratio = {airy_ratio:.5f}")
print("finished without a failed check")
```

Printed output:

```
n = 20, l = 10, L = 10.5 (atomic units)
eccentricity e = 0.85110
inner turning radius = 59.56 bohr
outer turning radius = 740.44 bohr = 39.18 nm
Kepler period T = 50265.5 a.u. of time = 1.2159 ps
total radial action / pi = 9.500000
WKB amplitude squared 4/T = 7.95775e-05 a.u.
exact u^2 p at S = 4.25 pi: 7.95202e-05 a.u. (r = 246.71 bohr)
largest |u^2/P_cl - 1 - sin 2S|, S = 2 pi to 7.5 pi: 0.0201
largest node phase error = 0.0263 rad
mean radius: quantum 545.000, classical 544.875 bohr
probability inside inner turning radius = 0.00234
probability beyond outer turning radius = 0.08127
lobe: from, to (bohr), quantum prob., time fraction, ratio
 1     0.00    96.43 0.02710 0.02689 1.0078
 2    96.43   135.28 0.01899 0.01921 0.9888
 3   135.28   176.52 0.02150 0.02159 0.9961
 4   176.52   222.00 0.02617 0.02624 0.9971
 5   222.00   273.02 0.03294 0.03304 0.9970
 6   273.02   331.15 0.04273 0.04289 0.9963
 7   331.15   398.74 0.05774 0.05805 0.9947
 8   398.74   480.19 0.08367 0.08449 0.9903
 9   480.19   586.67 0.14170 0.14577 0.9721
10   586.67 infinity 0.54745 0.54183 1.0104
largest lobe deviation |ratio - 1| = 0.0279
sliding window: S0/pi, r0 (bohr), measured, predicted ratio - 1
4.0   234.15 +0.0369 +0.0377
4.5   259.65 -0.0407 -0.0401
5.0   286.82 +0.0418 +0.0427
5.5   315.86 -0.0464 -0.0458
6.0   347.09 +0.0487 +0.0498
largest sampled window deviation, S0 = 1.5 pi to 8 pi: 0.0867
2/pi = 0.6366
n, l, raw distance, lobe distance, interior error, outer lobe ratio
 20 10 0.6932 0.01167 0.009736 1.01038
 60 31 0.6746 0.00824 0.001674 1.01026
100 52 0.6684 0.00698 0.000669 1.01024
interior error: largest |ratio - 1|, lobes within 0.5-1.25 n^2
Airy limit of outer lobe ratio = 1.01022
finished without a failed check
```
